# Linear instability threshold of a strained film with exponential wetting energy

A model film with a misfit strain of 0.02 stays flat up to a thickness of 1.52 nm, and the first undulation to which it is unstable has a wavelength of 90 nm, some sixty times the thickness. If the misfit is doubled and every other parameter is held fixed, the threshold falls to 0.83 nm. The thickness is set by a decay length of 0.25 nm multiplied by a logarithm, while the wavelength is set by a balance of elasticity and capillarity in which the wetting energy plays no part.

## Model and result

The film has mean thickness $h$ and a slightly wavy surface. Its energy is

$$
F=\int d^2r\left[W(h)+\tfrac{g}{2}|\nabla h|^2\right]+F_{\rm el},\qquad W(h)=A e^{-h/d}.
$$

Here $A>0$ is the wetting energy per area, $d$ its decay length, and $g>0$ the surface stiffness. Positive $A$ means that covering the substrate lowers the energy. The gradient term is the leading cost of extra surface area at small slope.

For an undulation of wavenumber $k$, elasticity contributes $-Bk\,\delta h$ to the chemical potential, with $B>0$. The film first becomes linearly unstable at

$$
\boxed{h_c=d\ln\frac{4gA}{d^2B^2}},\qquad k_c=\frac{B}{2g},\qquad \text{if } 4gA>d^2B^2. \tag{1}
$$

If the inequality fails, the film is unstable at every positive thickness. The derivation assumes a laterally unbounded film, a rough surface without facets, coherent growth, and equal isotropic elastic constants in film and substrate.

## The elastic coefficient

Let the film occupy the region below $z=h(x)$. Measure $z$ from the mean surface and write the undulation as $\delta h=q\cos kx$, with $kq\ll1$ and $q<h$. The flat film carries equal in-plane stresses $\sigma_0=E\varepsilon/(1-\nu)$, where $E$ is Young's modulus, $\nu$ Poisson's ratio and $\varepsilon$ the misfit strain. Its sign does not matter below.

The surface normal is proportional to $(-h',1)$. Zero traction along $x$ requires

$$
-(\sigma_0+\delta\sigma_{xx})h'+\sigma_{xz}=0 .
$$

To first order, the correction field therefore satisfies, at $z=0$,

$$
\sigma_{xz}=\sigma_0h'=-\sigma_0kq\sin kx,\qquad \sigma_{zz}=0.
$$

The misfit stress exerts no traction on the flat film–substrate interface, so with equal elastic constants the correction field sees a uniform half-space. This is why $B$ does not depend on $h$.

Use a stress function $\phi$ with $\sigma_{xx}=\partial_z^2\phi$, $\sigma_{zz}=\partial_x^2\phi$ and $\sigma_{xz}=-\partial_x\partial_z\phi$. These stresses are in equilibrium, and compatibility of strain requires $\nabla^4\phi=0$. The solution decaying into the solid is

$$
\phi=(a+bz)e^{kz}\cos kx .
$$

At $z=0$, $\sigma_{zz}=-k^2a\cos kx$, so $a=0$. Then $\sigma_{xz}=bk\sin kx$ there, so $b=-\sigma_0q$. Differentiating twice in $z$ gives

$$
\delta\sigma_{xx}(0)=2kb\cos kx=-2\sigma_0k\,\delta h. \tag{2}
$$

The stress is relieved at crests and concentrated in troughs.

The elastic chemical potential, per volume, is the elastic energy density $w$ at the surface. Adding a thin strained layer costs $w\,\delta h$ per area. The accompanying relaxation does not change the energy at first order, because the body is in equilibrium and its surface is traction-free.

The undulation does not change the strain along $y$, so $\delta\sigma_{yy}=\nu\,\delta\sigma_{xx}$ at the surface. Linearizing Hooke's energy about the biaxial state gives

$$
\delta w=\frac{(1-\nu)\sigma_0}{E}(\delta\sigma_{xx}+\delta\sigma_{yy})
=\frac{(1-\nu^2)\sigma_0}{E}\delta\sigma_{xx}=-Bk\,\delta h,
$$

and insertion of (2) and of $\sigma_0$ yields

$$
B=\frac{2(1-\nu^2)\sigma_0^2}{E}=\frac{2E\varepsilon^2(1+\nu)}{1-\nu}. \tag{3}
$$

The uniform part of $w$ makes an energy linear in $h$. It has no second variation and does not affect stability.

## From energy to threshold

The first variation of the gradient energy is $-g\nabla^2h$, which becomes $gk^2\delta h$ for a plane wave. The wetting contribution is $W''(h)\delta h$. Hence

$$
\delta\mu=\left[W''(h)+gk^2-Bk\right]\delta h,\qquad W''(h)=\frac{A}{d^2}e^{-h/d}. \tag{4}
$$

With $\mu$ an energy per volume, the energy per atom is $\Omega\mu$, where $\Omega$ is the atomic volume. The surface current is $\mathbf J=-(Dn/k_BT)\nabla(\Omega\mu)$, where $D$ is the mass-transfer diffusion coefficient and $n$ the site density. Conservation, $\partial_th=-\Omega\nabla\cdot\mathbf J$, gives

$$
\partial_th=M\nabla^2\mu,\qquad M=\frac{Dn\Omega^2}{k_BT}.
$$

Since $\nabla^2\to-k^2$, the growth rate is

$$
s(k,h)=Mk^2\left[Bk-gk^2-W''(h)\right]. \tag{5}
$$

The mode $k=0$ is neutral because mass is conserved. For $k>0$ the factor $Mk^2$ is positive, so it sets the rate but not the threshold. Completing the square,

$$
gk^2-Bk=g(k-k_c)^2-\frac{B^2}{4g}. \tag{6}
$$

The minimum lies at $k_c=B/(2g)$. Because $W''$ falls steadily with thickness, stability is lost when

$$
\frac{A}{d^2}e^{-h_c/d}=\frac{B^2}{4g}. \tag{7}
$$

Multiplying by $d^2/A$ and taking the logarithm gives (1).

Increasing $A$ or $g$ delays the instability; increasing $B$ advances it. The dependence on $d$ is less simple:

$$
\frac{\partial h_c}{\partial d}=\ln\frac{4gA}{d^2B^2}-2.
$$

A longer decay length raises the threshold while the logarithm exceeds 2. Once the logarithm is below 2 it lowers the threshold, because the fall of the prefactor $A/d^2$ in $W''$ then outweighs the slower exponential decay. As $B\to0$, $h_c$ grows without bound, but only logarithmically.

## Worked example

The round parameters below lie in the rough range of a half-germanium silicon–germanium film on silicon:

- $E=120$ GPa, $\nu=0.27$, $\varepsilon=0.02$;
- $g=7.5$ eV/nm², $A=1$ eV/nm², $d=0.25$ nm;
- $T=900$ K.

The stress magnitude is $120\times0.02/0.73=3.29$ GPa. Equation (3), with 1 GPa equal to 6.24 eV/nm³, gives

$$
B=2(120)(0.02)^2\frac{1.27}{0.73}\ {\rm GPa}=1.042\ {\rm eV/nm^3}.
$$

Then

$$
k_c=\frac{1.042}{2\times7.5}=0.0695\ {\rm nm^{-1}},\qquad \frac{2\pi}{k_c}=90\ {\rm nm},
$$

$$
h_c=0.25\ln\frac{4(7.5)(1)}{(0.25\times1.042)^2}
=0.25\ln(442)=1.52\ {\rm nm}.
$$

With a monolayer height of 0.14 nm, this is about 11 monolayers. The least wetting energy that stabilizes even the thinnest film is $d^2B^2/(4g)=0.0023$ eV/nm², far below the chosen $A$.

Since $B\propto\varepsilon^2$, doubling the misfit multiplies $B$ by four. At fixed $A$, $g$ and $d$ the threshold changes by $-2d\ln4=-0.69$ nm, giving 0.83 nm. By contrast, doubling $A$ alone adds only $d\ln2=0.17$ nm. The decay length is a more delicate input than $A$: the derivative above is about 4.1, so a 10% increase in $d$ adds about 0.10 nm.

## Periodic boxes and grids

For undulations along one direction, a periodic box of length $L$ admits only $k_j=2\pi j/L$. Its threshold follows from the largest available elastic drive:

$$
h_L=d\ln\frac{A}{d^2\max_j(Bk_j-gk_j^2)},
$$

provided the maximum is positive and the logarithm is positive. Since $Bk-gk^2\le0$ for $k\ge2k_c$, a box no longer than half the critical wavelength, here 45 nm, has no unstable mode at any thickness.

A nearest-neighbour difference with spacing $\Delta x$ replaces $gk^2$ by

$$
\frac{4g}{\Delta x^2}\sin^2\frac{k\Delta x}{2}
\simeq gk^2\left[1-\frac{(k\Delta x)^2}{12}\right].
$$

It underestimates capillarity and so lowers the threshold. Diagonalizing the linearized surface-diffusion operator for $L=400$ nm and 160 grid points gives 1.525 nm, against 1.523 nm from (1). The nearest box mode, $j=4$, misses $k_c$ by about 10%, which raises the threshold by 0.0023 nm; the grid error takes back about 0.0004 nm.

If the elastic term is evaluated as $B|k|$ up to the grid limit $k=\pi/\Delta x$, capillarity must still win there. Neglecting $W''$, this requires

$$
\frac{4g}{\Delta x^2}>\frac{\pi B}{\Delta x}
\quad\Longrightarrow\quad \Delta x<\frac{4g}{\pi B}=\frac{2}{\pi k_c}.
$$

The limit is 9.2 nm here and four times smaller at doubled misfit. A coarser grid produces a false short-wave instability, at first only in films thicker than $h_c$. Between $\Delta x=10$ and 10.5 nm the false drive overtakes the true one and sets the threshold itself: at $\Delta x=13.3$ nm the threshold falls to about 1.3 nm, at the grid-limit wavenumber $3.4k_c$.

## When the undulation becomes visible

Crossing $h_c$ starts growth; it does not produce a visible undulation at once. Let uniform deposition increase the thickness at rate $V$. Mode $k$, with drive $S_k=Bk-gk^2>0$, crosses its own threshold at $h_k$, where $W''(h_k)=S_k$. Above it,

$$
W''(h)=S_ke^{-(h-h_k)/d}.
$$

Using $dt=dh/V$ and $u=(h-h_k)/d$, the logarithmic gain since crossing is

$$
\ln G=\frac{Mk^2S_k}{V}\int_{h_k}^{h}\left[1-e^{-(h'-h_k)/d}\right]dh'
=\frac{Mk^2S_kd}{V}\left(u-1+e^{-u}\right). \tag{8}
$$

For small $u$ the bracket is $u^2/2$, so the delay varies as $\sqrt V$. For large $u$ it is nearly $u$, and the delay becomes proportional to $V$.

Take $D=1000$ nm²/s, $n=7$ nm⁻² and $\Omega=0.021$ nm³. These give $M=39.8$ nm⁶/(eV s). The value of $D$ is an order-of-magnitude assumption. Since (8) contains only the ratio $M/V$, a tenfold smaller $D$ has the same effect as a tenfold larger $V$. Solving (8) for $G=10$ and minimizing the resulting thickness numerically over $k$ gives:

- at $V=0.01$ nm/s, 3.8 nm and a wavelength of 62 nm;
- at $V=0.001$ nm/s, 2.0 nm and a wavelength of 68 nm.

The calculation assumes that background roughness is replenished until each mode crosses its threshold. The tenfold criterion is a convention: at the faster rate, threefold growth is reached at 2.8 nm and hundredfold growth at 5.8 nm. With $D$ ten times smaller, tenfold growth at that rate would wait until about 21 nm.

The delay can exceed the threshold itself because diffusion is slow. One decay length above $h_c$, the largest rate among the modes of the 400 nm box is 0.0065 s⁻¹, a growth time of about 150 s. At the faster deposition rate, another 0.25 nm arrives in 25 s.

The selected wavelengths are shorter than 90 nm because surface diffusion favours short waves. When wetting is negligible, maximizing $k^2(Bk-gk^2)$ gives $3Bk^2=4gk^3$, or $k=3k_c/2$. The corresponding wavelength is 60 nm, close to the result for fast deposition.

## Size of the neglected effects

**Elastic anisotropy and the substrate.** For a layered solid, write the correction displacements as $u_x=U(z)\sin kx$ and $u_z=Z(z)\cos kx$, and load the surface by a shear traction of amplitude $T_s=\sigma_0kq$. Half the mean work of this load is the energy released, $T_sU(0)/4$, with $U(0)$ taken along the load. Equating it to the elastic term $Bkq^2/4$ gives

$$
B=\sigma_0^2\,\frac{kU(0)}{T_s}.
$$

The response was found by minimizing the elastic energy with finite elements in depth, at $k=k_c$ and film thickness $h_c$. The rough cubic constants $(C_{11},C_{12},C_{44})$ were (147, 56, 73) GPa for the film and (166, 64, 80) GPa for silicon, with $\sigma_0=\varepsilon(C_{11}+C_{12}-2C_{12}^2/C_{11})$ for the film.

With film constants throughout, $B$ is 0.88 eV/nm³ for a wavevector along [100] and 0.79 eV/nm³ along [110]. Both are below the isotropic 1.04 eV/nm³. For [100] the main difference is the shear constant: 73 GPa, against $E/[2(1+\nu)]=47$ GPa in the isotropic model. A stiffer response releases less energy.

The shift $-2d\ln(B'/B)$ is then +0.09 nm for [100] and +0.14 nm for [110]. With isotropic $g$, elasticity thus favours [100] undulations. Placing the cubic film on the stiffer silicon gives $B=0.81$ eV/nm³ for [100], a total shift of +0.13 nm from the isotropic result. Letting $B$ vary with $kh$ leaves this shift at +0.13 nm and gives a critical wavelength of about 115 nm, so the wavelength changes by a larger fraction than the thickness.

**Wetting energy on an inclined surface.** If $W$ is a surface energy, it multiplies the true area, and $W\sqrt{1+|\nabla h|^2}$ adds $W$ to $g$. Equation (7) gives $W(h_c)/g=(dk_c)^2$ at leading order. The threshold rises by about $d(dk_c)^2=8\times10^{-5}$ nm, which is negligible.

**Thermal roughness.** In the harmonic approximation,

$$
\langle\delta h^2\rangle=\frac{k_BT}{2\pi}\int_0^{k_{\max}}\frac{k\,dk}{W''+gk^2-Bk}.
$$

For Gaussian fluctuations the mean of $e^{-\delta h/d}$ is $e^{\langle\delta h^2\rangle/2d^2}$. This strengthens the mean wetting curvature and suggests a threshold shift $\langle\delta h^2\rangle/(2d)$. With $k_{\max}=\pi/(0.38\ {\rm nm})$, numerical integration at $h=h_c-d$ gives an rms roughness of 0.10 nm and a shift of +0.02 nm. Halving or doubling $k_{\max}$ moves the shift between 0.017 and 0.022 nm. It grows to 0.044 nm at $h_c-0.1d$ and 0.085 nm at $h_c-0.02d$, and the estimate cannot be carried to $h_c$, where the harmonic integral diverges.

**Facets.** A facet adds a cusp $(\beta/a)|h'|$ to the surface energy, where $\beta$ is the step energy per length and $a$ the step height. Its cost is linear in amplitude, whereas the elastic gain is quadratic, so strict linear instability disappears. For the mode $k_c$ in a film thick enough to neglect wetting, the mean energies balance when

$$
\frac{\beta}{a}\frac{2k_cq}{\pi}=\frac{gk_c^2q^2}{4}
\quad\Longrightarrow\quad q=\frac{8\beta}{\pi agk_c}.
$$

With an assumed $\beta=0.01$ eV/nm and $a=0.14$ nm, the amplitude is 0.35 nm, or 2.5 monolayers. Longer waves need less, approaching half this amplitude as long as $Bk$ still exceeds $W''$ by a wide margin; at $h=2.0$ nm, with $W''$ kept, the least amplitude is 0.28 nm, at a wavelength near 235 nm. Equation (1) is then no longer a strict stability limit.

**Misfit dislocations.** A dislocation with Burgers vector $b$ releases a misfit energy $\sigma_0hb\cos\lambda$ per length of line, where $\lambda$ is the angle between $b$ and the in-plane direction it relaxes. Balance this against the estimated line energy

$$
\frac{Gb^2(1-\nu\cos^2\theta)}{4\pi(1-\nu)}\left[\ln\frac hb+1\right],
$$

where $G=E/[2(1+\nu)]$ and $\theta$ is the angle between $b$ and the line. The added 1 is a rough core term. For $b=0.39$ nm and $\cos\lambda=\cos\theta=0.5$, the larger of the two roots, above which the dislocation stays favoured, is 3.7 nm. Without the core term the root is 1.6 nm, and with twice the term it is 5.2 nm. This range lies above the isotropic $h_c$, but its lower end is about equal to the 1.65 nm threshold of the cubic film on silicon. It includes both the 2.0 nm and the 3.8 nm found for slow and fast deposition, so the model cannot say which form of relaxation appears first at either rate.

## Use for silicon–germanium films

The misfit, moduli and temperature are ordinary for such alloys. The wetting parameters are much less certain, and a decay length below two monolayers strains the continuum description. The doubled misfit is close to that of pure germanium on silicon, but its threshold of about six monolayers keeps the alloy's other parameters; real germanium films form islands after roughly three to four. Real films also intermix with the substrate, which changes both misfit and wetting and is not sized here. For the assumed $D$ and tenfold growth, finite deposition rate moves the apparent onset most among the effects that are sized: by about 2.3 nm at 0.01 nm/s, against 0.1 nm for cubic elasticity. The ranking depends on $D$; with $D$ a hundred times larger the delay at that rate is only 0.13 nm.

For implementation, compute $B$ from (3) or from the layered response, and test $4gA>d^2B^2$ before taking the logarithm. Use $h_c$ as the start of linear growth on a rough surface. To estimate when an undulation will be seen, integrate (5) over the deposition history from the moment each mode crosses its own threshold, as in (8). This assumes that roughness is replenished until then. Integrating from the bare substrate without a noise source would first damp the initial roughness almost to nothing and place the onset far too late. Neither calculation excludes a finite disturbance that grows below $h_c$, since that depends on nonlinear terms omitted here.
